# How large is hafnia's high-temperature minimum thermal conductivity?: test program

```python
"""Cahill minimum thermal conductivity of hafnia, high-temperature limit.

Result under test:
    kappa = (1/2) (pi/6)^(1/3) k_B n^(2/3) (v_L + 2 v_T)
n: atoms per volume; v_L, v_T: longitudinal and transverse sound speeds.
The energy of each vibration decays exponentially with a mean life of half a
period, so its mean free path is half a wavelength.
The cutoff wavenumber k_D gives each branch n modes per volume.
Independent road: explicit sum of C v_x^2 tau over the shortest wavevectors of a
finite periodic box, with C differentiated numerically from the Bose energy.
"""
import numpy as np
from scipy.constants import k as k_B, hbar, pi, atomic_mass
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import zeta
from mpmath import catalan

density = 8.3e28                       # atoms per m^3
v_long, v_trans = 6000.0, 3200.0       # m/s
speeds = np.array([v_long, v_trans, v_trans])
thickness = 10e-9                      # m, film
interface_g = 200e6                    # W/m^2/K, rough value, each interface
mass_hf, mass_o = 178.49, 15.999       # atomic mass units


def cutoff(n):
    return (6 * pi**2 * n) ** (1 / 3)


def kappa_limit(n, v):
    return 0.5 * (pi / 6) ** (1 / 3) * k_B * n ** (2 / 3) * np.sum(v)


def kappa_at(T, n=density, v=speeds):
    total = 0.0
    for speed in v:
        top = hbar * speed * cutoff(n) / (k_B * T)
        integral = quad(lambda x: x**3 / (4 * np.sinh(x / 2) ** 2), 0, top)[0]
        total += speed * integral / top**2
    return (pi / 6) ** (1 / 3) * k_B * n ** (2 / 3) * total


# The CELLS^3 shortest wavevectors of a periodic box holding CELLS^3 atoms, the
# uniform shift omitted; taking the shortest builds in the spherical cutoff
CELLS = 40
axis = np.arange(-26, 27)
mx, my, mz = [a.ravel() for a in np.meshgrid(axis, axis, axis, indexing="ij")]
square = mx**2 + my**2 + mz**2
chosen = np.argsort(square, kind="stable")[1:CELLS**3 + 1]
radius = np.sqrt(square[chosen])
cos2 = mx[chosen] ** 2 / square[chosen]


def bose_energy(omega, T):
    return hbar * omega / np.expm1(hbar * omega / (k_B * T))


def mode_sum(T, n=density, bent=False, rule="half period", longest=np.inf):
    """Conductivity along x summed mode by mode, W/m/K."""
    box = CELLS / n ** (1 / 3)
    k = 2 * pi * radius / box
    k_top = cutoff(n)
    total = 0.0
    for speed in speeds:
        omega, group = speed * k, speed * np.ones_like(k)
        if bent:
            phase = pi * k / (2 * k_top)
            omega = 2 / pi * speed * k_top * np.sin(phase)
            group = speed * np.cos(phase)
        step = 1e-3 * T
        heat = (bose_energy(omega, T + step)
                - bose_energy(omega, T - step)) / (2 * step)
        if rule == "half period":
            diffusivity = group**2 * cos2 * pi / omega
        elif rule == "half wavelength":
            diffusivity = np.abs(group) * cos2 * pi / k
        else:                          # one hop per half period, lengths
                                       # exponential with mean one spacing
            diffusivity = n ** (-2 / 3) * omega / (3 * pi)
        total += np.sum((heat * diffusivity)[pi / k <= longest])
    return total / box**3


HOT = 1e5                              # K, formal classical limit
k_D = cutoff(density)
limit = kappa_limit(density, speeds)
theta = hbar * speeds * k_D / k_B


def agree(a, b, tol=5e-3):             # tolerance: finite number of modes
    return abs(a / b - 1) < tol


# Main formula, finite-temperature formula, and scaling with density
assert agree(mode_sum(HOT), limit)
assert 1.25 < limit < 1.35
for T in (100.0, 300.0, 1000.0):
    assert agree(mode_sum(T), kappa_at(T))
limit_units = kappa_limit(density / 3, speeds)
assert agree(mode_sum(HOT, n=density / 3), limit_units)

# First temperature correction: what remains must fall as the fourth power of T
coefficient = np.sum(speeds * theta**2) / (24 * np.sum(speeds))


def remainder(T):
    return kappa_at(T) / limit - 1 + coefficient / T**2


assert abs(remainder(1500.0) / remainder(3000.0) - 16) < 0.5
T95 = brentq(lambda T: kappa_at(T) / limit - 0.95, 100, 3000)

# Bent branches and hopping
factor_wave = 4 / pi - 8 / pi**2
factor_period = 8 / pi**2 * (2 * pi * float(catalan) - 3.5 * zeta(3) - pi + 2)
hop = k_B * density ** (1 / 3) * k_D * np.sum(speeds) / (4 * pi)
assert agree(mode_sum(HOT, bent=True, rule="half wavelength"),
             factor_wave * limit)
assert agree(mode_sum(HOT, bent=True), factor_period * limit)
assert agree(mode_sum(HOT, rule="hop"), hop)

# Share of heat carried by long paths, tested at 0.5 nm where modes are many
share_test = 1 - mode_sum(HOT, longest=0.5e-9) / mode_sum(HOT)
assert abs(share_test - (pi / (k_D * 0.5e-9)) ** 2) < 4e-3
share_film = (pi / (k_D * thickness)) ** 2

# Film with two interfaces: formula against a discretized heat-flow problem
apparent = thickness / (thickness / limit + 2 / interface_g)
slices = 50
links = np.r_[interface_g, np.full(slices, limit * slices / thickness),
              interface_g]
nodes = slices + 1
matrix = (np.diag(links[:-1] + links[1:]) - np.diag(links[1:-1], 1)
          - np.diag(links[1:-1], -1))
source = np.zeros(nodes)
source[0] = links[0]                   # contacts held at 1 K and 0 K
temperature = np.linalg.solve(matrix, source)
flux = links[-1] * temperature[-1]
assert agree(flux * thickness, apparent, 1e-8)

mass_density = density / 3 * (mass_hf + 2 * mass_o) * atomic_mass / 1000
print(f"atomic density n: {density:.2e} m^-3")
print(f"longitudinal speed: {v_long:.0f} m/s")
print(f"transverse speed: {v_trans:.0f} m/s")
print(f"speed sum v_L + 2 v_T: {np.sum(speeds):.0f} m/s")
print(f"Boltzmann constant: {k_B:.6e} J/K")
print(f"implied mass density of HfO2: {mass_density:.2f} g/cm^3")
print(f"n^(2/3): {density**(2/3):.4e} m^-2")
print(f"prefactor (1/2)(pi/6)^(1/3): {0.5*(pi/6)**(1/3):.4f}")
print(f"cutoff wavenumber k_D: {k_D*1e-9:.2f} nm^-1")
print(f"shortest half wavelength: {pi/k_D*1e9:.3f} nm")
print(f"atomic spacing n^(-1/3): {density**(-1/3)*1e9:.3f} nm")
print(f"longitudinal Debye temperature: {theta[0]:.0f} K")
print(f"transverse Debye temperature: {theta[1]:.0f} K")
print(f"longitudinal part: {kappa_limit(density, speeds[:1]):.3f} W/m/K")
print(f"two transverse parts: {kappa_limit(density, speeds[1:]):.3f} W/m/K")
print(f"high-temperature minimum conductivity: {limit:.3f} W/m/K")
print(f"explicit mode sum, same limit: {mode_sum(HOT):.3f} W/m/K")
print(f"number of wavevectors per branch in sum: {len(radius)}")
for T in (300.0, 358.0, 700.0, 1000.0, 2000.0):
    print(f"model at {T:.0f} K: {kappa_at(T):.3f} W/m/K,"
          f" {100*kappa_at(T)/limit:.1f} % of limit")
print(f"explicit mode sum at 300 K: {mode_sum(300.0):.3f} W/m/K")
print(f"first-correction coefficient: {coefficient:.0f} K^2")
print(f"95 % of limit reached at: {T95:.0f} K")
print(f"95 % point from first correction: {np.sqrt(coefficient/0.05):.0f} K")
print(f"bent branches, half-wavelength path, factor: {factor_wave:.3f}")
print(f"bent branches, half-wavelength path: {factor_wave*limit:.2f} W/m/K")
print(f"bent branches, half-period life, factor: {factor_period:.3f}")
print(f"bent branches, half-period life: {factor_period*limit:.2f} W/m/K")
print(f"one hop per half period, exponential lengths of mean one spacing: {hop:.2f} W/m/K")
print(f"lifetime of one full period: {2*limit:.2f} W/m/K")
print(f"formula units counted instead of atoms: {limit_units:.2f} W/m/K")
print(f"film thickness: {thickness*1e9:.0f} nm")
print(f"heat share of paths longer than film: {100*share_film:.3f} %")
print(f"interface conductance, each: {interface_g*1e-6:.0f} MW/m^2/K")
print(f"film resistance: {thickness/limit*1e9:.2f} m^2 K/GW")
print(f"two-interface resistance: {2/interface_g*1e9:.2f} m^2 K/GW")
print(f"apparent film conductivity: {apparent:.2f} W/m/K")
print("done: every assertion held")
```

Output:

```
atomic density n: 8.30e+28 m^-3
longitudinal speed: 6000 m/s
transverse speed: 3200 m/s
speed sum v_L + 2 v_T: 12400 m/s
Boltzmann constant: 1.380649e-23 J/K
implied mass density of HfO2: 9.67 g/cm^3
n^(2/3): 1.9028e+19 m^-2
prefactor (1/2)(pi/6)^(1/3): 0.4030
cutoff wavenumber k_D: 17.00 nm^-1
shortest half wavelength: 0.185 nm
atomic spacing n^(-1/3): 0.229 nm
longitudinal Debye temperature: 779 K
transverse Debye temperature: 416 K
longitudinal part: 0.635 W/m/K
two transverse parts: 0.678 W/m/K
high-temperature minimum conductivity: 1.313 W/m/K
explicit mode sum, same limit: 1.312 W/m/K
number of wavevectors per branch in sum: 64000
model at 300 K: 1.117 W/m/K, 85.1 % of limit
model at 358 K: 1.168 W/m/K, 89.0 % of limit
model at 700 K: 1.271 W/m/K, 96.9 % of limit
model at 1000 K: 1.292 W/m/K, 98.4 % of limit
model at 2000 K: 1.308 W/m/K, 99.6 % of limit
explicit mode sum at 300 K: 1.116 W/m/K
first-correction coefficient: 15955 K^2
95 % of limit reached at: 550 K
95 % point from first correction: 565 K
bent branches, half-wavelength path, factor: 0.463
bent branches, half-wavelength path: 0.61 W/m/K
bent branches, half-period life, factor: 0.329
bent branches, half-period life: 0.43 W/m/K
one hop per half period, exponential lengths of mean one spacing: 1.01 W/m/K
lifetime of one full period: 2.63 W/m/K
formula units counted instead of atoms: 0.63 W/m/K
film thickness: 10 nm
heat share of paths longer than film: 0.034 %
interface conductance, each: 200 MW/m^2/K
film resistance: 7.62 m^2 K/GW
two-interface resistance: 10.00 m^2 K/GW
apparent film conductivity: 0.57 W/m/K
done: every assertion held
```
